Piezoelectric Acoustic-Phonon Scattering and the T^(−1/2) Mobility Law

**1. The situation**

Cool a very pure crystal of n-type GaAs to a few tens of kelvin. Optical phonons are then hardly excited, and lattice scattering is left to sound waves. A sound wave acts on an electron in two ways. Its strain shifts the band edge, which is deformation-potential scattering. Since the crystal has no centre of inversion, its strain also polarizes the lattice and produces an electric field, which is piezoelectric scattering. Both grow with the thermal vibration of the lattice, yet they give different temperature laws. For the piezoelectric mechanism alone the mobility varies as T^(−1/2).

Assumptions:

- The carriers occupy one isotropic parabolic band in three dimensions, E = k²/2m.
- They are nondegenerate, so their equilibrium distribution is f₀ ∝ exp(−E/T).
- The applied field is weak and steady.
- Free carriers do not screen the piezoelectric potential.
- Phonon energies ω are small compared with T and with the carrier energy. Collisions are then treated as elastic, and each mode has its classical thermal energy.
- The mass, permittivity, stiffness and piezoelectric constant do not depend on temperature.

The algebra uses atomic units: ħ = e = mₑ = 1, permittivity ε = εᵣ/4π, and T stands for the thermal energy kT.

**2. The potential carried by a strain wave**

Take first one sound branch with a single effective piezoelectric constant e_pz. The displacement is u exp(iq·r) and the strain is iqu. Along q, the electric displacement is

D = εE_q + e_pz (iqu).

There is no free charge, so ∇·D = 0, which for a plane wave means iqD = 0. Hence D = 0. Sound is slow compared with light, so the field is electrostatic and E_q = −iqφ. Therefore

−iqεφ + iq e_pz u = 0, and φ = e_pz u/ε.

The factor q in the strain has cancelled against the q in the gradient. By contrast, the deformation-potential energy is Ξ(iqu), which vanishes at long wavelength for a given displacement.

**3. The thermal strength of the scattering**

Write the displacement field in a volume V as V^(−1/2) Σ u_q exp(iq·r). For mass density ρ each mode is an oscillator, with

u_q = (2ρω)^(−1/2) (a_q + a†₋q).

The squared matrix element of u_q is N/(2ρω) for absorption and (N+1)/(2ρω) for emission, where N = 1/(exp(ω/T) − 1). Since the collisions are treated as elastic, both processes lead to the same final energy and can be added:

(2N+1)/(2ρω) = coth(ω/2T)/(2ρω) ≈ (2T/ω)/(2ρω) = T/(ρω²).

The first relative correction is ω²/(12T²). With ω = vq and stiffness c = ρv², the sum is T/(cq²). Multiplying by (e_pz/ε)² gives the squared matrix element times V:

M²(q) = e_pz² T/(ε² c q²) = A/q², A = K²T/ε, K² = e_pz²/(εc).

The dimensionless K² measures the electromechanical coupling. The sign of the carrier's charge drops out on squaring.

**4. Why the total collision rate is the wrong quantity**

The golden rule gives the transition rate

W(k→k′) = (2π/V)(A/q²) δ(E′ − E), q = |k′ − k|.

Spin is conserved, so the sum over final states is V∫d³k′/(2π)³. The radial part is

∫k′² dk′ δ(k′²/2m − E) = mk.

Let θ be the angle between k and k′, and y = cos θ. Elasticity means k′ = k, so q² = 2k²(1 − y). The total rate is

Σ W = (2π/8π³) A mk · 2π ∫dy/[2k²(1 − y)]
= [mA/(4πk)] ∫dy/(1 − y), with y from −1 to 1.

This diverges logarithmically at y = 1. If angles with 1 − y < δ are cut off, the integral is ln(2/δ), which grows without limit as δ → 0. The divergence comes from ever smaller deflections, which hardly change the current. The mobility needs the rate at which momentum is lost.

**5. The momentum relaxation time**

Let a force F act along z, and write f = f₀ + f₁ with f₁ linear in F. The steady Boltzmann equation is

F ∂f₀/∂k_z = Σ W(k→k′)[f₁(k′) − f₁(k)].

Elastic scattering has W(k→k′) = W(k′→k), and f₀ depends on energy alone, so f₀ drops out of the right side. On the left,

∂f₀/∂k_z = (k_z/m) ∂f₀/∂E = −k_z f₀/(mT).

Try f₁ = k_z h(E). Split k′ into cos θ times k plus a part perpendicular to k. Because W depends on θ alone, the perpendicular part averages to zero around k, and k′_z may be replaced by k_z cos θ. The right side becomes −k_z h/τ, with

1/τ = Σ W(1 − cos θ).

The trial form therefore solves the equation, with h = Fτf₀/(mT). The weight 1 − y cancels the singular denominator:

1/τ = [mA/(4πk)] ∫dy (1 − y)/(1 − y) = mA/(2πk) = mK²T/(2πεk).

The remaining integral is 2, the length of the interval. Compared with this rate, the cut-off total rate is larger by the factor ½ ln(2/δ), which is 2.65 for δ = 10⁻² and 7.25 for δ = 10⁻⁶.

Inserting k = √(2mE) gives

τ = 2πε√(2mE)/(mK²T) = 2√2 πε E^(1/2)/(K² m^(1/2) T).

Fast carriers are scattered less. The number of final states grows as k, but typical momentum transfers also grow as k, and the factor 1/q² then falls as 1/k².

As a test, the golden rule was integrated over all three components of k′ at E = T, with the energy delta function replaced by a Gaussian of width 0.005T and with k oblique to the field. The result was 0.99999 times the formula for 1/τ.

**6. The thermal average**

The drift velocity is the mean of k_z/m:

v_d = ∫d³k (k_z/m) f₁ / ∫d³k f₀ = [F/(m²T)] ⟨k_z² τ⟩,

where ⟨ ⟩ is the average over f₀. By isotropy k_z² may be replaced by k²/3 = 2mE/3. Since ⟨E⟩ = 3T/2,

μ = v_d/F = [2/(3mT)] ⟨Eτ⟩ = ⟨Eτ⟩/(m⟨E⟩).

Let τ_T be the relaxation time at E = T, so τ = τ_T (E/T)^(1/2). With x = E/T and a density of states proportional to x^(1/2),

⟨Eτ⟩/⟨E⟩ = τ_T ∫x² e^(−x) dx / ∫x^(3/2) e^(−x) dx
= τ_T Γ(3)/Γ(5/2) = τ_T · 2/(3√π/4) = τ_T · 8/(3√π).

The numerical factor is 1.5045. From the previous part, τ_T = 2√2 πε/(K² m^(1/2) T^(1/2)). Hence

μ = [8/(3√π)] · 2√2 πε/(K² m^(3/2) T^(1/2))
= 16√(2π) ε/(3K² m^(3/2) T^(1/2)).

With ε = εᵣ/4π this is μ = [4√2/(3√π)] εᵣ/(K² m^(3/2) T^(1/2)). In ordinary units,

μ = 16√(2π) ε ħ² / [3 e K² m^(3/2) (kT)^(1/2)].

This is the stated law. The thermal vibration of the lattice contributes T^(−1), and the higher speed of warmer carriers gives back T^(1/2).

**7. Comparison with the deformation potential**

For that mechanism the squared matrix element is Ξ²q² · T/(cq²) = Ξ²T/c, without the factor 1/q². The same steps give

1/τ = (mk/2π)(Ξ²T/c) ∫dy (1 − y) = mkΞ²T/(πc).

Now τ ∝ E^(−1/2)/T, so the thermal average contributes T^(−1/2) and μ ∝ T^(−3/2). The average brings Γ(2)/Γ(5/2) = 4/(3√π). With k = √(2mT) at E = T,

μ_dp = [4/(3√π)] πc/[m² √(2mT) Ξ²T] = 2√(2π) c/(3m^(5/2) Ξ² T^(3/2)).

Dividing the two mobilities, with c here the longitudinal stiffness c_L,

μ_pz/μ_dp = 8εmΞ²T/(K²c_L).

The ratio is proportional to T, so cooling favours piezoelectric scattering as the stronger of the two, within the range where equipartition holds.

**8. The cubic crystal**

In a zincblende crystal the polarization along x is e₁₄(∂u_z/∂y + ∂u_y/∂z), and the other components follow by cyclic exchange. Let q have direction cosines α, β, γ, and let the displacement have unit polarization vector p. Projecting the polarization on q gives

e_pz = e₁₄[α(βp_z + γp_y) + β(γp_x + αp_z) + γ(αp_y + βp_x)]
= 2e₁₄(βγp_x + γαp_y + αβp_z).

For a longitudinal wave p = (α, β, γ), so e_pz = 6e₁₄αβγ. The squares for the two transverse waves add up to the squared length of the vector 2e₁₄(βγ, γα, αβ) minus its longitudinal part:

4e₁₄²(β²γ² + γ²α² + α²β²) − 36e₁₄²α²β²γ².

The spherical averages are ⟨α²β²⟩ = 1/15 and ⟨α²β²γ²⟩ = 1/105. The longitudinal average is therefore 36/105 = 12/35, and the transverse one is 12/15 − 12/35 = 16/35, in units of e₁₄². With isotropic sound speeds,

K² = (e₁₄²/ε)[12/(35c_L) + 16/(35c_T)].

The direction dependence does not alter the exponent. On a shell of radius k, the direction of q depends on the directions of k and k′ alone, while 1/q² scales as 1/k². The collision operator is thus T/k times an angular operator that contains neither k nor T. Every component of the response scales as k/T, as τ did before.

The prefactor does change. The angular operator is symmetric and positive, so inserting the simple form f₁ ∝ k_z gives a lower bound on the mobility. For this form the momentum loss contains (k_z − k′_z)²/q² = q_z²/q², weighted with the coupling in the direction of q. Averaged over all pairs k, k′, the direction of q is uniformly distributed. Cubic symmetry replaces q_z²/q² by 1/3, and the averaged K² follows. For the GaAs values below, angular functions up to fifth degree raise this bound by 0.17 %, and higher degrees bring the rise to 0.18 %.

**9. Worked example: very pure n-type GaAs**

The following values are rough but typical: m = 0.067 mₑ, εᵣ = 12.9, e₁₄ = 16 μC/cm², c_L = 140 GPa, c_T = 49 GPa, Ξ = 7 eV. The densities of carriers and of ionized impurities are both 10¹³ cm⁻³, which describes exceptionally pure material.

The bracket in K² is

0.3429/140 + 0.4571/49 = 0.00245 + 0.00933 = 0.01178 GPa⁻¹.

About four fifths comes from the softer transverse waves. With e₁₄²/ε = 0.224 GPa, K² = 2.64×10⁻³.

At 40 K the thermal energy is 0.00345 eV, or 1.267×10⁻⁴ in atomic units. A carrier of this energy has k = 0.0779 nm⁻¹, or 0.00412 in atomic units, and ε = 12.9/4π = 1.027. Then

τ_T = 2πεk/(mK²T)
= 2π(1.027)(0.00412)/[(0.067)(2.64×10⁻³)(1.267×10⁻⁴)]
≈ 1.19×10⁶ atomic units ≈ 28.7 ps.

For this time eτ_T/m is 7.53×10⁵ cm²/Vs. Multiplication by 1.5045 gives

μ = 1.13×10⁶ cm²/Vs at 40 K.

At 20 K the formula gives 1.60×10⁶ cm²/Vs, and at 80 K 0.80×10⁶ cm²/Vs. A fourfold rise in temperature halves this partial mobility.

**10. Where the law stops**

*Phonon energy.* At 40 K the root-mean-square phonon energy in the momentum loss is 0.153 kT for longitudinal waves. To size the error, let the carriers have a slowly drifting Maxwell distribution. Absorbing a phonon requires a carrier momentum mv − q/2 along q. With x = vq/T, the ratio of the true contribution of a mode to its elastic, classical value is

xN exp[−(mv − q/2)²/(2mT) + q²/(8mT)]
= exp(−mv²/2T) (x/2)/sinh(x/2)
≈ 1 − mv²/(2T) − x²/24.

The elastic contributions are weighted as q exp(−q²/8mT) dq: a factor q² from phase space, q² from the momentum transfer, 1/q from the energy condition, and 1/q² from the thermal amplitude, multiplied together, leave one power of q. This weight gives ⟨q²⟩ = 8mT, so ⟨x²⟩ = 8mv²/T. The momentum loss is lowered by the fraction

mv²/(2T) + mv²/(3T) = (5/6)mv²/T.

For longitudinal waves the full expression gives 0.24 % at 40 K and 9 % at 1 K. The slower transverse waves give less. Equipartition therefore fails on cooling.

*Screening.* Free carriers replace 1/q² by q²/(q² + κ²)², where 1/κ is the screening length, 496 nm here. This raises the piezoelectric mobility by 0.15 % at 40 K. Apart from a slowly varying logarithm, the effect is governed by κ²/k². At fixed density κ² ∝ 1/T and typical k² ∝ T, so this ratio grows as T^(−2) on cooling.

*Degeneracy and band shape.* The carrier density is 5×10⁻⁴ of the band's effective density of states, so Maxwell statistics are adequate. With a gap of 1.5 eV, nonparabolicity raises the mass by 1.4 % at E = 3kT, the mean energy under the weight x²e^(−x) of the mobility integral. Since μ ∝ m^(−3/2), this suggests a change of about 2 %.

*Field strength.* The piezoelectric drift speed equals the transverse sound speed, 3041 m/s, at only 0.27 V/cm. Between collisions a carrier gains energy of order mv_d², while its mean net loss to phonons vanishes as long as the carriers are at the lattice temperature T. For carriers at a higher temperature T_e, detailed balance makes emission exceed absorption by a fraction of about ω(1/T − 1/T_e). With ω² of order mv²T_e, the mean net loss per collision is then of order mv²(T_e − T)/T. Gain and loss balance when (T_e − T)/T scales as (v_d/v)². For a Maxwell distribution and piezoelectric scattering alone, the energy balance gives (T_e − T)/T ≈ 0.27 at 0.27 V/cm and 0.002 at a tenth of that field. The carriers therefore heat markedly when the two speeds become comparable, and the weak-field mobility requires fields well below this value.

**11. The model beside a real crystal**

A measured mobility contains every mechanism at once. At 40 K the deformation potential alone would give 3.1×10⁶ cm²/Vs and ionized impurities alone, in the Born approximation, 6.0×10⁶ cm²/Vs. Published values of Ξ for GaAs range from about 7 to about 13 eV, and above 11.5 eV the deformation potential would be the stronger acoustic mechanism at 40 K. For Ξ = 7 eV piezoelectric scattering is the strongest of the three, but adding all three rates at each energy lowers the mobility to 6.4×10⁵ cm²/Vs, 56 % of the piezoelectric value.

The combined mobility has a local exponent of −0.04 at 20 K, −0.52 at 40 K and −0.85 at 80 K, with densities held fixed and optical phonons left out. The Born approximation for the impurities requires k to be large compared with the inverse donor Bohr radius. That radius is about 10 nm, so the product of the two is only 0.8 at E = kT and 40 K, and the impurity mobility is underestimated by roughly a tenth. The error grows on cooling, which makes the exponent at 20 K a rough indication only. The value at 40 K lies close to −1/2, but it is a passing balance: impurity scattering weakens on warming while deformation-potential scattering strengthens. It also depends on the inputs: Ξ = 8.6 eV gives −0.61 and Ξ = 11 eV gives −0.73. An exponent near −1/2 at one temperature does not identify the piezoelectric mechanism.

Optical phonons close the window from above. If each absorption is counted as a full loss of momentum, their rate at E = kT is 0.6 % of the piezoelectric rate at 40 K but 84 % at 80 K. The combined mobility computed without them at 80 K, 3.9×10⁵ cm²/Vs, is therefore too high for a real crystal. Because this rate rises steeply with temperature, including it changes the local exponent from −0.52 to −0.58 at 40 K and from −0.85 to about −2.5 at 80 K.

The example also depends on purity. At fixed carrier density, and so at fixed screening, the impurity scattering rate is proportional to the impurity density. A tenfold higher impurity density would then bring its partial mobility to roughly 6×10⁵ cm²/Vs at 40 K, below the piezoelectric one. Capture of carriers by donors, neutral impurities and the elastic anisotropy of the sound speeds are also left out. The last of these affects the prefactor: with cubic stiffnesses c₁₁ = 119, c₁₂ = 54 and c₄₄ = 59 GPa, the averaged K² is about 12.5 % smaller. Finally, μ ∝ 1/e₁₄², so a piezoelectric constant 10 % smaller would raise the piezoelectric mobility by 23 %. The prefactor is thus known less well than the exponent. The remaining figures are in the numerical output.

Computed values

```
INPUTS (rough typical values, very pure n-type GaAs)
effective mass = 0.067 m_e
static, high-frequency permittivity = 12.9, 10.9
piezoelectric constant e14 = 16.0 uC/cm2
stiffness longitudinal, transverse = 140, 49 GPa
mass density = 5.3 g/cm3
deformation potential = 7.0 eV
optical phonon energy, gap = 0.036, 1.5 eV
carrier density = 1.0e+13 cm^-3
ionized impurity density = 1.0e+13 cm^-3
PIEZOELECTRIC SCATTERING ALONE
sound speeds L, T = 5140, 3041 m/s
spherical averages L, T = 0.34286, 0.45714 e14^2
coupling K2 = 2.640e-03
kT at 40 K = 0.00345 eV
wave number at E=kT = 0.0779 nm^-1
relaxation time at E=kT = 28.69 ps
3D golden rule / formula for rate = 0.99999
thermal average factor = 1.5045
total/momentum rate, cut 1-cos=1e-02: 2.649
total/momentum rate, cut 1-cos=1e-04: 4.952
total/momentum rate, cut 1-cos=1e-06: 7.254
piezo mobility at 20 K = 1.602e+06 cm2/Vs
piezo mobility at 40 K = 1.133e+06 cm2/Vs
piezo mobility at 80 K = 8.012e+05 cm2/Vs
exponent piezo = -0.5000
exponent deformation potential = -1.5000
NEGLECTED EFFECTS AT 40 K UNLESS STATED
screening length = 496 nm
mobility rise by screening = 0.145 %
mobility rise by anisotropic coupling = 0.17 %
deformation-potential mobility = 3.086e+06 cm2/Vs
ionized-impurity mobility = 5.997e+06 cm2/Vs
combined (no optical) 20 K = 7.778e+05 cm2/Vs, exponent -0.038
combined (no optical) 40 K = 6.356e+05 cm2/Vs, exponent -0.521
combined (no optical) 80 K = 3.922e+05 cm2/Vs, exponent -0.848
optical absorption/piezo rate at E=kT, 20 K = 2.67e-07
optical absorption/piezo rate at E=kT, 40 K = 6.44e-03
optical absorption/piezo rate at E=kT, 80 K = 8.36e-01
rms phonon energy/kT = 0.153
momentum-loss drop, true phonon energies = 0.243 %
same at 1 K = 9.16 %
density / band effective density = 4.72e-04
mass rise at E=3kT, nonparabolic = 1.38 %
field where drift = transverse sound speed = 0.268 V/cm
```
